**Beside "an ion near a metal": conventions.** A model Cu⁺ ion approaches a copper wiring film. One spinless orbital at energy $\varepsilon$, measured from the Fermi level, couples with strength $V$ to a normalised surface orbital whose density of states is flat, $1/B$. The level then has half-width $\Delta=\pi V^2/B$. Temperature is zero, and $B\to\infty$ at fixed $\Delta$ wherever $\Delta$ alone is used. With solvent coordinate $q$, reorganisation energy $\lambda$, overpotential $\eta$ and $e>0$,

$$\varepsilon=\lambda(1-2q)+e\eta .$$

Positive $\eta$ favours the ion. Barriers are taken along $q$ at fixed distance $d$ and $\eta=0$, where the uncoupled wells are assumed equally deep.

**Beside "coupling lowers the barrier": a WRONG attempt.** Uncoupled parabolas $\lambda q^2$ and $\lambda(1-q)^2$ cross at $\lambda/4$. Two states coupled by $V$ split there into $\lambda/4\pm V$, while the minima do not move to first order in $V$. Hence, wrongly,

$$E_{\text{wrong}}=\frac{\lambda}{4}-V .$$

**The symptom.** Replace $B$ by $4B$ at fixed $\Delta$. Then $V=\sqrt{\Delta B/\pi}$ doubles, and so does the claimed lowering. Yet in the wide-band limit the occupation $n(\varepsilon)$ depends on $\Delta$ alone, and $n\,d\varepsilon$ is the electronic energy change when the level moves.

**The faulty line.** It is "split there into $\lambda/4\pm V$": the orbital meets a continuum, not one partner state.

**Beside "integrating over the band": the mended derivation.** Filling the Lorentzian level up to the Fermi energy gives

$$n=\frac12-\frac1\pi\arctan\frac{\varepsilon}{\Delta}.$$

Integrating $dE_{\text{el}}=n\,d\varepsilon$ and adding the solvent energy gives, up to a constant,

$$E(q)=\lambda q^2+\varepsilon n+\frac{\Delta}{2\pi}\ln\!\left(1+\frac{\varepsilon^2}{\Delta^2}\right),\qquad \frac{dE}{dq}=2\lambda(q-n).$$

At $\eta=0$ put $x=1-2q$. Stationary points obey

$$x=\frac2\pi\arctan\frac{\lambda x}{\Delta}.$$

Since $\arctan$ is concave for $x>0$, nonzero roots $\pm x$ exist when its initial slope makes $2\lambda/(\pi\Delta)>1$. They are the minima, and $x=0$ is the top. Inserting the root gives

$$E_b=\frac{\lambda x^2}{4}+\frac{\Delta}{\pi}\ln\cos\frac{\pi x}{2}.$$

For $\Delta\ll\lambda$, $x\simeq1-2\Delta/(\pi\lambda)$, so

$$E_b\simeq\frac\lambda4-\frac\Delta\pi\left(1+\ln\frac\lambda\Delta\right).$$

The minima have occupations $\Delta/(\pi\lambda)$ and $1-\Delta/(\pi\lambda)$ to first order.

**Beside "the wells merge".** This happens at $\Delta_c=2\lambda/\pi$, a half-width. Above it, differentiating $n$ with $q=n$ gives, at half filling,

$$\frac{dn}{d(e\eta)}=-\frac{1}{\pi\Delta-2\lambda}.$$

**Beside "distance dependence": size of the error.** Assume $\lambda=\lambda_b[1-a/(2d)]$ and $\Delta=\Delta_1e^{-(d-d_1)/\ell}$, with assumed $\lambda_b=$ 1.2 eV, $a=$ 0.2 nm, $\Delta_1=$ 0.02 eV, $d_1=$ 0.6 nm, $\ell=$ 0.1 nm and $B=$ 8 eV. Here $d$ is measured from the image plane. Energies are in eV; $E_b$ uses the root $x$.

| $d$ (nm) | $\lambda$ | $\Delta$ | $E_{\text{wrong}}$ | $E_b$ | $E_{\text{wrong}}-E_b$ |
|---|---|---|---|---|---|
| 0.6 | 1.00 | 0.02 | 0.0243 | 0.219 | −0.194 |
| 0.5 | 0.960 | 0.0544 | −0.132 | 0.173 | −0.305 |

On approach $\Delta$ rises and $\lambda$ falls; in this model the wells merge at $d=$ 0.280 nm.